# Lindhard's Axial Critical Angle from the Barrier of an Atomic Row: a program that tests the result

```python
# Result under test: the characteristic axial channelling angle
#     psi1 = sqrt(2 Z1 Z2 e^2 / (E d)),   from   E psi1^2 = E1 = 2 Z1 Z2 e^2 / d.
# Z1, Z2: atomic numbers of ion and row atom; E: ion kinetic energy (eV);
# d: atom spacing in the row (nm); a: screening length (nm); b = sqrt(3) a;
# e^2: Gaussian-form squared charge (eV nm); U(r): potential averaged along the row.
# Atoms are rigid and fixed; motion is classical and non-relativistic.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
Z1, Z2, d, a, E = 2, 14, 0.40, 0.020, 1.0e6
b = np.sqrt(3) * a
coupling = Z1 * Z2 * e2
E1 = 2 * coupling / d
x_start = 0.20


def row_potential(r):
    return 0.5 * E1 * np.log(1 + b**2 / r**2)


def characteristic_angle(energy):
    return np.sqrt(2 * Z1 * Z2 * e2 / (energy * d))


# Row potential: direct average of the atomic potential against the logarithm.
def averaged_potential(r):
    def integrand(t):
        R = r * np.sqrt(1 + t * t)
        S = np.sqrt(R * R + b * b)
        # 1/R - 1/S written without cancellation
        return r * b * b / (R * S * (R + S))
    return 2 * coupling / d * quad(integrand, 0, np.inf, limit=400)[0]


for r in (0.3 * a, a, 4 * a):
    assert abs(averaged_potential(r) / row_potential(r) - 1) < 1e-6


# Line-charge limit of -r dU/dr, in units of Z1 Z2 e^2/d, for a screening
# function phi(R/a) and its derivative, from the force of each atom.
def log_slope(phi, dphi, x):
    def integrand(t):
        s = np.sqrt(1 + t * t)
        return phi(x * s) / s**3 - x * dphi(x * s) / s**2
    return 2 * quad(integrand, 0, np.inf, limit=400)[0]


weights = np.array([0.35, 0.55, 0.10])
rates = np.array([0.3, 1.2, 6.0])
slope_moliere = log_slope(lambda x: np.sum(weights * np.exp(-rates * x)),
                          lambda x: -np.sum(weights * rates * np.exp(-rates * x)), 1e-3)
slope_standard = log_slope(lambda x: 1 - x / np.sqrt(x * x + 3),
                           lambda x: -3 / (x * x + 3)**1.5, 1e-3)
assert abs(slope_moliere - 2) < 2e-3
assert abs(slope_standard - 2) < 2e-3

r1 = b / np.sqrt(np.exp(2) - 1)
assert abs(averaged_potential(r1) / E1 - 1) < 1e-6


# Newtonian flight past discrete atoms, aimed at the axis with transverse
# energy E1; speed is 1 at the start, so the ion mass equals 2*energy.
def fly(energy, step, n_phase=24):
    v_perp = np.sqrt((E1 - row_potential(x_start)) / energy)
    x = np.full(n_phase, x_start)
    z = d * (np.arange(n_phase) + 0.5) / n_phase
    vx = np.full(n_phase, -v_perp)
    vz = np.full(n_phase, np.sqrt(1 - v_perp**2))
    atoms = d * np.arange(-3, 4)[:, None]

    def acceleration(x, z):
        rel = z - d * np.round(z / d) - atoms
        R2 = x * x + rel * rel
        S2 = R2 + b * b
        g = coupling * (1 / (R2 * np.sqrt(R2)) - 1 / (S2 * np.sqrt(S2)))
        return x * g.sum(axis=0) / (2 * energy), (rel * g).sum(axis=0) / (2 * energy)

    closest = x.copy()
    near = np.zeros(n_phase)
    ax, az = acceleration(x, z)
    for _ in range(int(2.3 * x_start / v_perp / step)):
        vx = vx + 0.5 * step * ax
        vz = vz + 0.5 * step * az
        x = x + step * vx
        z = z + step * vz
        ax, az = acceleration(x, z)
        vx = vx + 0.5 * step * ax
        vz = vz + 0.5 * step * az
        closest = np.minimum(closest, x)
        near += step * (np.abs(x) < 2 * r1)
    change = np.abs((energy * vx**2 + row_potential(x)) / E1 - 1)
    return x, change, closest, near


def encounter_length(energy, r):
    force = E1 * b**2 / (r * (r**2 + b**2))
    return 4 * np.sqrt(energy * r / force)


E_boundary = E1 * (d / a)**2
E_low = E_boundary / 16
x_hi, change_hi, closest_hi, near_hi = fly(E, 0.002)
x_bd, change_bd, closest_bd, near_bd = fly(E_boundary, 0.002)
x_lo, change_lo, closest_lo, near_lo = fly(E_low, 0.0005)
assert np.all(x_hi > 0) and change_hi.max() < 0.01
assert np.all(x_bd > 0) and change_bd.max() < 0.10
assert np.any(x_lo < 0)
# Discrete deflections make the path ripple by about one percent of r1.
assert np.max(np.abs(closest_hi / r1 - 1)) < 0.03
# The length estimate takes the force as constant near the turning point.
assert abs(near_hi.mean() / encounter_length(E, r1) - 1) < 0.30


# Rigid-row limit: atom-by-atom deflections; first transverse energy (units E1)
# at which some starting phase crosses the row or changes by over 0.1 E1.
def rigid_limit(energy):
    psi1 = characteristic_angle(energy)
    u = np.arange(1.0, 7.0, 0.01)[:, None]
    phase = (np.arange(200) + 0.5)[None, :] / 200
    angle = -np.sqrt(u * psi1**2 - row_potential(x_start) / energy) * np.ones_like(phase)
    x = x_start + angle * d * phase
    for _ in range(int(2.5 * x_start / (psi1 * d))):
        angle = angle + d * E1 * b**2 / (2 * energy * x * (x * x + b * b))
        x = x + angle * d
    change = np.abs((energy * angle**2 + row_potential(x)) / E1 - u)
    bad = np.any((change > 0.1) | (x < 0), axis=1)
    assert bad.any() and not bad[0]
    return u[np.argmax(bad), 0]


energies = np.array([1.0e6, 4.0e6, 16.0e6])
psi = characteristic_angle(energies)
u_limit = np.array([rigid_limit(en) for en in energies])
alpha = np.sqrt(u_limit)
r_limit = b / np.sqrt(np.exp(2 * u_limit) - 1)
scaled = r_limit / (d * psi)
alpha_estimate = np.sqrt(0.5 * np.log(1 + b**2 / (d * psi / 4)**2))
# Screening corrections to the scaling are of order (d psi1 / b)^2.
assert scaled.max() / scaled.min() < 1.10
assert np.all(np.abs(alpha_estimate / alpha - 1) < 0.15)
assert np.all(np.diff(alpha) > 0)

print(f"Z1 = {Z1}, Z2 = {Z2}")
print(f"row spacing d = {d:.2f} nm, screening length a = {a:.3f} nm")
print(f"ion energy E = {E/1e6:.1f} MeV")
print(f"e^2 = {e2:.4f} eV nm")
print(f"Z1 Z2 e^2 = {coupling:.2f} eV nm")
print(f"barrier E1 = {E1:.1f} eV")
print(f"psi1 = {psi[0]*1e3:.2f} mrad = {np.degrees(psi[0]):.3f} degrees")
print(f"a/d = {a/d*1e3:.1f} mrad")
print(f"-r dU/dr at r = 0.001 a, units Z1Z2e^2/d: Moliere {slope_moliere:.5f}")
print(f"  same, standard potential: {slope_standard:.5f}")
print(f"r1 where U = E1: {r1:.5f} nm = {r1/a:.4f} a")
for f in (0.5, 1.0, 2.0):
    ratio = averaged_potential(f * a) / E1
    print(f"r_c = {f:.1f} a: U/E1 = {ratio:.3f}, alpha = {np.sqrt(ratio):.3f}")
print(f"energy where psi1 = a/d: {E_boundary/1e3:.1f} keV")
print("Newtonian flights, transverse energy E1, 24 phases:")
for name, en, x, ch in (("high", E, x_hi, change_hi),
                        ("boundary", E_boundary, x_bd, change_bd),
                        ("low", E_low, x_lo, change_lo)):
    print(f" {name}: E = {en/1e3:.2f} keV, psi1 = {characteristic_angle(en)*1e3:.1f} mrad")
    print(f"   estimated encounter length / d = {encounter_length(en, r1)/d:.2f}")
    print(f"   ions that crossed the row: {np.sum(x < 0)} of {len(x)}")
    print(f"   largest transverse-energy change / E1 = {ch.max():.2e}")
print(f"closest approach at 1 MeV: {closest_hi.min():.5f} to {closest_hi.max():.5f} nm")
print(f"path within 2 r1 at 1 MeV: flight {near_hi.mean():.2f} nm,"
      f" estimate {encounter_length(E, r1):.2f} nm")
print("Rigid-row limit (change 0.1 E1 or crossing):")
for i, en in enumerate(energies):
    print(f" E = {en/1e6:.0f} MeV: psi1 = {psi[i]*1e3:.2f} mrad, alpha = {alpha[i]:.2f},"
          f" psi_c = {alpha[i]*psi[i]*1e3:.2f} mrad")
    print(f"   r_c = {r_limit[i]*1e3:.3f} pm, r_c/(d psi1) = {scaled[i]:.3f},"
          f" alpha from r_c = d psi1/4: {alpha_estimate[i]:.2f}")
print("all good")
```

Running it gives:

```
Z1 = 2, Z2 = 14
row spacing d = 0.40 nm, screening length a = 0.020 nm
ion energy E = 1.0 MeV
e^2 = 1.4400 eV nm
Z1 Z2 e^2 = 40.32 eV nm
barrier E1 = 201.6 eV
psi1 = 14.20 mrad = 0.814 degrees
a/d = 50.0 mrad
-r dU/dr at r = 0.001 a, units Z1Z2e^2/d: Moliere 1.99997
  same, standard potential: 2.00000
r1 where U = E1: 0.01370 nm = 0.6852 a
r_c = 0.5 a: U/E1 = 1.282, alpha = 1.132
r_c = 1.0 a: U/E1 = 0.693, alpha = 0.833
r_c = 2.0 a: U/E1 = 0.280, alpha = 0.529
energy where psi1 = a/d: 80.6 keV
Newtonian flights, transverse energy E1, 24 phases:
 high: E = 1000.00 keV, psi1 = 14.2 mrad
   estimated encounter length / d = 10.38
   ions that crossed the row: 0 of 24
   largest transverse-energy change / E1 = 4.69e-05
 boundary: E = 80.64 keV, psi1 = 50.0 mrad
   estimated encounter length / d = 2.95
   ions that crossed the row: 0 of 24
   largest transverse-energy change / E1 = 6.45e-03
 low: E = 5.04 keV, psi1 = 200.0 mrad
   estimated encounter length / d = 0.74
   ions that crossed the row: 10 of 24
   largest transverse-energy change / E1 = 2.33e+01
closest approach at 1 MeV: 0.01367 to 0.01378 nm
path within 2 r1 at 1 MeV: flight 4.55 nm, estimate 4.15 nm
Rigid-row limit (change 0.1 E1 or crossing):
 E = 1 MeV: psi1 = 14.20 mrad, alpha = 1.59, psi_c = 22.58 mrad
   r_c = 2.768 pm, r_c/(d psi1) = 0.487, alpha from r_c = d psi1/4: 1.79
 E = 4 MeV: psi1 = 7.10 mrad, alpha = 1.79, psi_c = 12.74 mrad
   r_c = 1.385 pm, r_c/(d psi1) = 0.488, alpha from r_c = d psi1/4: 1.97
 E = 16 MeV: psi1 = 3.55 mrad, alpha = 1.98, psi_c = 7.02 mrad
   r_c = 0.694 pm, r_c/(d psi1) = 0.489, alpha from r_c = d psi1/4: 2.14
all good
```
